# The Failure Plateau of a Defective Subpopulation in Oxide Breakdown: verification in Python

```python
"""
Result under test: if a fraction p of devices carries an early-failure defect,
the failed fraction F(t) has a plateau at p between the defect and intrinsic
lifetimes, provided these are far enough apart. Two Weibull risks acting on
ALL devices, with the same parameters in every device, cannot give a steeper
rise followed by this plateau, because their Weibull-plot slope never decreases.

Symbols: eta_i, beta_i = intrinsic Weibull scale and shape
         eta_d, beta_d = defect Weibull scale and shape
         H = -ln(1-F), cumulative hazard; slope m = d ln H / d ln t
         eps = permitted relative departure of F from p
Times are in s, fields in MV/cm, thicknesses in nm, voltages in V.
"""
import math
import numpy as np
from scipy import constants as const
from scipy.integrate import quad

# Rough typical parameters for a thermal SiO2 capacitor on silicon
thickness, thinning = 10.0, 2.0
voltage, use_voltage = 9.0, 5.0
temperature = 398.0
gamma = 3.0                     # field acceleration, per MV/cm
eta_i, beta_i, beta_d = 3.0e4, 6.0, 0.8
defect_density, area = 2.0, 0.01  # per cm2, cm2
eps = 0.10
year = const.year


def field(volts, nanometres):
    return 10.0 * volts / nanometres


field_i = field(voltage, thickness)
field_d = field(voltage, thickness - thinning)
ratio = math.exp(gamma * (field_d - field_i))
eta_d = eta_i / ratio
mean_defects = defect_density * area
p = -math.expm1(-mean_defects)


def hazard_i(t):
    return (t / eta_i) ** beta_i


def hazard_d(t):
    return (t / eta_d) ** beta_d


def hazard_mix(t):
    return hazard_i(t) - np.log1p(p * np.expm1(-hazard_d(t)))


def failed_mix(t):
    return -np.expm1(-hazard_mix(t))


def slope_mix(t):
    hd = hazard_d(t)
    early = p * beta_d * hd * np.exp(-hd) / (1 + p * np.expm1(-hd))
    return (beta_i * hazard_i(t) + early) / hazard_mix(t)


def window(scale_d, scale_i):
    low = scale_d * math.log(1 / eps) ** (1 / beta_d)
    high = scale_i * (-math.log1p(-eps * p / (1 - p))) ** (1 / beta_i)
    return low, high


t_lo, t_hi = window(eta_d, eta_i)
assert t_lo < t_hi

# Competing early risk on all devices, matched to the mixture at t_lo
early_needed = hazard_mix(t_lo) - hazard_i(t_lo)
eta_c = t_lo / early_needed ** (1 / beta_d)


def hazard_comp(t):
    return hazard_i(t) + (t / eta_c) ** beta_d


def failed_comp(t):
    return -np.expm1(-hazard_comp(t))


# Simulated device lives against both failed-fraction formulas
rng = np.random.default_rng(17)
devices = 1_000_000
life_i = eta_i * rng.weibull(beta_i, devices)
life_d = eta_d * rng.weibull(beta_d, devices)
has_defect = rng.random(devices) < p
life_mix = np.where(has_defect, np.minimum(life_i, life_d), life_i)
life_comp = np.minimum(life_i, eta_c * rng.weibull(beta_d, devices))
for t in (10.0, t_lo, 1000.0, t_hi, eta_i):
    for lives, formula in ((life_mix, failed_mix), (life_comp, failed_comp)):
        expected = float(formula(t))
        sigma = math.sqrt(expected * (1 - expected) / devices)
        assert abs(np.mean(lives <= t) - expected) < 5 * sigma
simulated_mid = float(np.mean(life_mix <= 1000.0))

# Exact departure from the plateau, its bounds, and the window edges
times = np.geomspace(eta_d * 1e-3, eta_i * 3, 1500)
fi = -np.expm1(-hazard_i(times))
sd = np.exp(-hazard_d(times))
departure = failed_mix(times) - p
assert np.allclose(departure, (1 - p) * fi - p * (1 - fi) * sd, atol=1e-13)
assert np.all(departure <= (1 - p) * fi + 1e-13)
assert np.all(departure >= -p * sd - 1e-13)
inside = np.geomspace(t_lo, t_hi, 1000)
assert np.max(np.abs(failed_mix(inside) / p - 1)) <= eps + 1e-10
assert abs(failed_mix(t_lo / 2) / p - 1) > eps
assert abs(failed_mix(t_hi * 1.2) / p - 1) > eps


# Slopes by finite differences of ln H
def numerical_slope(hazard, t, step=1e-4):
    up, down = hazard(t * np.exp(step)), hazard(t * np.exp(-step))
    return np.log(up / down) / (2 * step)


assert np.allclose(numerical_slope(hazard_mix, times), slope_mix(times),
                   atol=2e-6)
assert abs(numerical_slope(hazard_mix, eta_d * 1e-7) - beta_d) < 1e-3
assert abs(numerical_slope(hazard_mix, eta_i * 10) - beta_i) < 1e-3
weight_i = hazard_i(times) / hazard_comp(times)
mean_shape = weight_i * beta_i + (1 - weight_i) * beta_d
variance = weight_i * (1 - weight_i) * (beta_i - beta_d) ** 2
comp_slope = numerical_slope(hazard_comp, times)
assert np.allclose(comp_slope, mean_shape, atol=2e-6)
step = 1e-3
curvature = (np.log(hazard_comp(times * np.exp(step)))
             - 2 * np.log(hazard_comp(times))
             + np.log(hazard_comp(times * np.exp(-step)))) / step**2
assert np.allclose(curvature, variance, atol=1e-4)
assert np.all(np.diff(comp_slope) > -1e-9)
assert hazard_comp(t_hi) / hazard_comp(t_lo) >= (t_hi / t_lo) ** beta_d

mean_slope = math.log(hazard_mix(t_hi) / hazard_mix(t_lo))
mean_slope /= math.log(t_hi / t_lo)
slope_bound = math.log(math.log1p(-p * (1 + eps))
                       / math.log1p(-p * (1 - eps)))
slope_bound /= math.log(t_hi / t_lo)
assert mean_slope <= slope_bound + 1e-10 and slope_bound < beta_d
mix_slopes = slope_mix(times)
lowest = int(np.argmin(mix_slopes))


# Equivalent risk on all devices: total hazard by quadrature in ln t
def equivalent_rate(log_t):
    hd = hazard_d(math.exp(log_t))
    return p * beta_d * hd * math.exp(-hd) / (1 + p * math.expm1(-hd))


centre = math.log(eta_d)
total_hazard = (quad(equivalent_rate, centre - 40, centre, limit=200)[0]
                + quad(equivalent_rate, centre, centre + 6, limit=200)[0])
assert abs(total_hazard + math.log1p(-p)) < 1e-8

# Poisson number of defects: explicit sum against the closed form
poisson_sum = sum(math.exp(-mean_defects) * mean_defects**n
                  / math.factorial(n) * sd**n for n in range(15))
poisson_closed = np.exp(-mean_defects * (1 - sd))
assert np.allclose(poisson_sum, poisson_closed, atol=1e-13)
multi_error = np.max(np.abs((1 - poisson_sum) - p * (1 - sd))) / p
assert multi_error < mean_defects / 2

# Sample sizes and expected counts
sample = 1000
count_mix = sample * (failed_mix(t_hi) - failed_mix(t_lo))
count_comp = sample * (failed_comp(t_hi) - failed_comp(t_lo))
needed = math.ceil(math.log(0.05) / math.log1p(-p))
assert (1 - p) ** needed <= 0.05 < (1 - p) ** (needed - 1)

# Use voltage: exponential-field law and reciprocal-field law
use_i = field(use_voltage, thickness)
use_d = field(use_voltage, thickness - thinning)
eta_i_use = eta_i * math.exp(gamma * (field_i - use_i))
ratio_use = math.exp(gamma * (use_d - use_i))
use_lo, use_hi = window(eta_i_use / ratio_use, eta_i_use)
reciprocal = math.log(ratio) / (1 / field_i - 1 / field_d)
ratio_use_reciprocal = math.exp(reciprocal * (1 / use_i - 1 / use_d))
assert ratio_use < ratio < ratio_use_reciprocal
unit_lo, unit_hi = window(1.0, 1.0)
field_step_per_volt = field(1, thickness - thinning) - field(1, thickness)
minimum_voltage = math.log(unit_lo / unit_hi) / (gamma * field_step_per_volt)
for factor, open_window in ((0.98, False), (1.02, True)):
    trial = factor * minimum_voltage
    trial_ratio = math.exp(gamma * (field(trial, thickness - thinning)
                                    - field(trial, thickness)))
    low, high = window(1 / trial_ratio, 1.0)
    assert (low < high) == open_window

# Neglected spreads, averaged over normal distributions
z = np.linspace(-6, 6, 1201)
weights = np.exp(-z**2 / 2)
weights /= weights.sum()
thinning_sd, thickness_sd = 0.3, 0.1
scale_d_spread = eta_i * np.exp(-gamma * (
    field(voltage, thickness - thinning - thinning_sd * z) - field_i))
scale_i_spread = eta_i * np.exp(-gamma * (
    field(voltage, thickness + thickness_sd * z) - field_i))


def averaged_failure(t, scales, shape):
    return float(np.sum(weights * -np.expm1(-(t / scales) ** shape)))


def failed_spread(t, spread_d=True, spread_i=True):
    fd = averaged_failure(t, scale_d_spread if spread_d else eta_d, beta_d)
    fint = averaged_failure(t, scale_i_spread if spread_i else eta_i, beta_i)
    return 1 - (1 - fint) * (1 - p * fd)


assert abs(failed_spread(t_lo, False, False) - failed_mix(t_lo)) < 1e-12
spread_times = np.geomspace(t_lo / 3, t_hi * 2, 1000)
spread_values = np.array([failed_spread(t) for t in spread_times])
kept = spread_times[np.abs(spread_values / p - 1) <= eps]
assert kept.size > 0

# Trapped charge at mid-film, temperature error, cold tunnelling current
trapped = 1e12                  # electrons per cm2, rough
permittivity = 3.9 * const.epsilon_0
trap_field = const.e * trapped * 1e4 / (2 * permittivity) / 1e8
trap_factor = math.exp(gamma * trap_field)
activation, temperature_error = 0.7, 5.0  # eV, K; rough
boltzmann_ev = const.k / const.e
temperature_factor = math.exp(activation / boltzmann_ev * (
    1 / temperature - 1 / (temperature + temperature_error)))
barrier_ev, tunnel_mass = 3.1, 0.42       # eV, electron masses; rough
barrier = barrier_ev * const.e
field_si = field_i * 1e8
prefactor = const.e**3 / (8 * const.pi * const.h * barrier * tunnel_mass)
exponent = (8 * const.pi * math.sqrt(2 * tunnel_mass * const.m_e)
            * barrier**1.5 / (3 * const.h * const.e * field_si))
current = prefactor * field_si**2 * math.exp(-exponent) / 1e4
series_resistance = 1000.0
series_drop = current * area * series_resistance

print(f"Oxide thickness, thinning: {thickness:.1f}, {thinning:.1f} nm")
print(f"Stress voltage, temperature: {voltage:.1f} V, {temperature:.0f} K")
print(f"Normal and defect field: {field_i:.2f}, {field_d:.2f} MV/cm")
print(f"Field acceleration gamma: {gamma:.1f} per MV/cm")
print(f"Shapes beta_i, beta_d: {beta_i:.1f}, {beta_d:.1f}")
print(f"Intrinsic scale eta_i: {eta_i:.3e} s")
print(f"Lifetime ratio eta_i/eta_d: {ratio:.1f}")
print(f"Defect scale eta_d: {eta_d:.2f} s")
print(f"Defect density, area: {defect_density:.1f} /cm2, {area:.3f} cm2")
print(f"Mean defects per device: {mean_defects:.4f}")
print(f"Plateau p: {100*p:.3f} %")
print(f"Plateau on Weibull plot: {math.log(-math.log1p(-p)):.3f}")
print(f"Tolerance eps: {eps:.2f}")
print(f"Window t_lo, t_hi: {t_lo:.1f}, {t_hi:.0f} s")
print(f"Window ratio t_hi/t_lo: {t_hi/t_lo:.1f}")
print(f"Mixture F at t_lo: {100*failed_mix(t_lo):.3f} %")
print(f"Mixture F at 1000 s: {100*failed_mix(1000.0):.3f} %")
print(f"Simulated F at 1000 s: {100*simulated_mid:.3f} %")
print(f"Mixture F at t_hi: {100*failed_mix(t_hi):.3f} %")
print(f"Competing-risk scale eta_c: {eta_c:.0f} s")
print(f"Competing F at t_hi: {100*failed_comp(t_hi):.2f} %")
print(f"Lowest mixture slope: {mix_slopes[lowest]:.5f}")
print(f"Time of lowest slope: {times[lowest]:.0f} s")
print(f"Mean window slope: {mean_slope:.4f}")
print(f"Upper bound on mean slope: {slope_bound:.4f}")
print(f"Total hazard of equivalent risk: {total_hazard:.6f}")
print(f"Devices in count example: {sample}")
print(f"Window failures, mixture: {count_mix:.2f}")
print(f"Window failures, competing: {count_comp:.1f}")
print(f"Devices for 95% chance of a defect: {needed}")
print(f"Use voltage: {use_voltage:.1f} V")
print(f"Use lifetime ratio, exponential law: {ratio_use:.1f}")
print(f"Use window: {use_lo/year:.1f} to {use_hi/year:.1f} years")
print(f"Voltage above which t_lo < t_hi: {minimum_voltage:.2f} V")
print(f"Reciprocal-law constant: {reciprocal:.1f} MV/cm")
print(f"Use ratio, reciprocal law: {ratio_use_reciprocal:.2e}")
print(f"Thinning spread (sd): {thinning_sd:.1f} nm")
print(f"F/p at t_lo with it: {failed_spread(t_lo, True, False)/p:.3f}")
print(f"Thickness spread (sd): {thickness_sd:.1f} nm")
print(f"F/p at t_hi with it: {failed_spread(t_hi, False, True)/p:.3f}")
print(f"Window, both spreads: {kept[0]:.0f} to {kept[-1]:.0f} s")
print(f"Multiple-defect error / p: {100*multi_error:.3f} %")
print(f"Trapped electrons, mid-film: {trapped:.1e} /cm2")
print(f"Trap field shift: {trap_field:.3f} MV/cm")
print(f"Lifetime factor from traps: {trap_factor:.2f}")
print(f"Activation energy: {activation:.1f} eV")
print(f"Temperature error: {temperature_error:.1f} K")
print(f"Lifetime factor from it: {temperature_factor:.2f}")
print(f"Barrier, mass: {barrier_ev:.1f} eV, {tunnel_mass:.2f} m_e")
print(f"Tunnelling current density: {current:.2e} A/cm2")
print(f"Injected charge by t_hi: {current*t_hi:.2f} C/cm2")
print(f"Series resistance: {series_resistance:.0f} ohm")
print(f"Series voltage drop: {1000*series_drop:.2f} mV")
print("verified")
```

Output:

```
Oxide thickness, thinning: 10.0, 2.0 nm
Stress voltage, temperature: 9.0 V, 398 K
Normal and defect field: 9.00, 11.25 MV/cm
Field acceleration gamma: 3.0 per MV/cm
Shapes beta_i, beta_d: 6.0, 0.8
Intrinsic scale eta_i: 3.000e+04 s
Lifetime ratio eta_i/eta_d: 854.1
Defect scale eta_d: 35.13 s
Defect density, area: 2.0 /cm2, 0.010 cm2
Mean defects per device: 0.0200
Plateau p: 1.980 %
Plateau on Weibull plot: -3.912
Tolerance eps: 0.10
Window t_lo, t_hi: 99.6, 10668 s
Window ratio t_hi/t_lo: 107.1
Mixture F at t_lo: 1.782 %
Mixture F at 1000 s: 1.980 %
Simulated F at 1000 s: 1.990 %
Mixture F at t_hi: 2.178 %
Competing-risk scale eta_c: 15131 s
Competing F at t_hi: 53.15 %
Lowest mixture slope: 0.00000
Time of lowest slope: 1207 s
Mean window slope: 0.0434
Upper bound on mean slope: 0.0434
Total hazard of equivalent risk: 0.020000
Devices in count example: 1000
Window failures, mixture: 3.96
Window failures, competing: 513.6
Devices for 95% chance of a defect: 150
Use voltage: 5.0 V
Use lifetime ratio, exponential law: 42.5
Use window: 10.3 to 55.1 years
Voltage above which t_lo < t_hi: 2.77 V
Reciprocal-law constant: 303.8 MV/cm
Use ratio, reciprocal law: 1.89e+05
Thinning spread (sd): 0.3 nm
F/p at t_lo with it: 0.816
Thickness spread (sd): 0.1 nm
F/p at t_hi with it: 1.375
Window, both spreads: 188 to 8457 s
Multiple-defect error / p: 0.250 %
Trapped electrons, mid-film: 1.0e+12 /cm2
Trap field shift: 0.232 MV/cm
Lifetime factor from traps: 2.01
Activation energy: 0.7 eV
Temperature error: 5.0 K
Lifetime factor from it: 1.29
Barrier, mass: 3.1 eV, 0.42 m_e
Tunnelling current density: 2.10e-04 A/cm2
Injected charge by t_hi: 2.24 C/cm2
Series resistance: 1000 ohm
Series voltage drop: 2.10 mV
verified
```
